Quantum and classical Franck-Condon densities for capture by a deep trap

**Problem**

An electron is captured by a trap and the energy released goes into lattice vibration. The model has one harmonic mode, with the same frequency ω before and after capture but a shifted equilibrium position. The electronic coupling V does not depend on the lattice coordinate (the Condon approximation) and is weak enough for the golden rule. The parameters are

ħω = 50 meV, S = 10, E = 1.5 eV.

Here S is the Huang-Rhys factor and E is the energy released between the two relaxed configurations. The reorganization energy is L = Sħω = 0.5 eV, and the release equals p = E/ħω = 30 phonons.

The capture rate is (2π/ħ)V²G, where G is the Franck-Condon density, in 1/eV. Find G for quantum nuclei at zero temperature and for classical nuclei at 300 K. Does the first exceed the second by more than a factor of 100, and if so, why?

**Coordinates and the classical density**

Let q be the dimensionless coordinate in which the initial and final potential energies are

U_i = ħω q²/2,
U_f = ħω[(q − d)²/2 − p], d = √(2S) = 4.472.

Expanding the square and using d²/2 = S gives a gap linear in q:

U_f − U_i = ħω(S − p − d q).

It vanishes at the crossing

q* = (S − p)/d = −4.472.

For classical nuclei, G is the thermal average of δ(U_f − U_i). The Boltzmann distribution of q is Gaussian with variance k_BT/ħω. The delta function gives its value at q*, divided by the slope ħωd of the gap:

G_M = √(ħω/(2πk_BT)) exp[−ħω q*²/(2k_BT)] / (ħωd).

Since ħω q*²/2 = ħω(S − p)²/(4S) = (E − L)²/(4L) and ħωd² = 2L, this is the Marcus density

G_M = (4πLk_BT)^(−1/2) exp[−(E − L)²/(4Lk_BT)].

At 300 K, k_BT = 25.85 meV and the barrier is 1²/(4 × 0.5) = 0.5 eV, so

G_M = 2.481 × exp(−19.341) = 9.89 × 10⁻⁹ 1/eV.

**First estimate by scaling**

The classical gap has mean L − E and variance (ħωd)²k_BT/ħω = 2Lk_BT. In the quantum ground state the variance of q is 1/2, so the gap has variance (ħωd)²/2 = S(ħω)². The simplest estimate keeps the Gaussian form and changes its width, which amounts to the replacement

k_BT → ħω/2.

For 50 meV phonons this effective thermal energy is 25 meV, almost the 25.85 meV of room temperature. The variances are 0.02500 eV² (quantum, T = 0) and 0.02585 eV² (classical, 300 K). The estimate is

G_est = exp[−(p − S)²/(2S)] / (ħω√(2πS)) = 5.20 × 10⁻⁹ 1/eV,

with exponent −400/20 = −20. It is 0.53 times the Marcus value. Scaling therefore predicts no quantum excess at all.

**Exact solution at zero temperature**

The initial vibrational energy is ħω/2. Final level n has energy −E + (n + 1/2)ħω. The zero-point energies cancel because the frequencies are equal, and energy conservation selects n = p.

Let a be the lowering operator of the initial well, with a|0⟩ = 0. The final well is displaced by d, so its lowering operator is

b = a − d/√2 = a − √S.

Hence b|0⟩ = −√S|0⟩. Let c_n = ⟨n_f|0⟩ be the overlap with final level n. Projecting this equation on ⟨n_f|, and using ⟨n_f|b = √(n+1)⟨(n+1)_f|, gives

√(n+1) c_(n+1) = −√S c_n,

and by repetition c_n = (−√S)ⁿ c_0/√(n!). The squared overlaps must sum to one, so c_0² e^S = 1. The line weights follow a Poisson law:

P_n = c_n² = e^(−S) Sⁿ/n!.

A single undamped mode gives a set of sharp lines, not a continuous density. The convention here is to spread each line over one spacing ħω:

G_0 = e^(−S) S^p/(p! ħω).

This presumes that phonon dispersion or other broadening fills the gaps between lines. The numbers are

P_30 = e^(−10) 10³⁰/30! = 1.712 × 10⁻⁷,
G_0 = 1.712 × 10⁻⁷/0.05 eV = 3.42 × 10⁻⁶ 1/eV.

The requested ratio is

G_0/G_M = 3.42 × 10⁻⁶/(9.89 × 10⁻⁹) ≈ 346.

The quantum density at zero temperature is larger by about two and a half orders of magnitude.

The excess does not hinge on spreading each line evenly over one spacing, provided the broadening is no wider than about one spacing. Smoothing the quantum lines with a Gaussian of standard deviation 25 meV, with G_M left unchanged, raises the ratio to 401. The increase comes from the lower neighbour, since P_29/P_30 = p/S = 3, while P_31/P_30 = S/31 is only about 0.32. If the same Gaussian also broadens the classical density, that density gains more than the quantum one: the ratio is 257 for 25 meV, 118 for 50 meV and only 15 for 100 meV. The smoothing function must fall off quickly, however. A Lorentzian of half-width 25 meV still has the value 0.025/π ≈ 0.008 1/eV at a distance of 1 eV, where the strong lines near n = S lie, and their wings would swamp G_0. If the lines were much narrower than their spacing, the density would depend on whether E falls on a line or between two lines, and the ratio would have no single value.

With an assumed coupling V = 1 meV to one electronic final state, the rates (2π/ħ)V²G are 3.3 × 10⁴ 1/s (quantum, T = 0) and 94 1/s (classical, 300 K).

**Comparison: why scaling fails**

The ratio splits into two factors:

G_0/G_M = (G_0/G_est)(G_est/G_M) = 658 × 0.526 ≈ 346.

The change of width lowers the density; the shape of the distribution raises it. To see the shape, sum the Poisson law with a factor e^(tn):

ln Σ P_n e^(tn) = S(e^t − 1) = S(t + t²/2 + t³/6 + …).

Every cumulant equals S. The Gaussian estimate stops at t², and so drops the third central moment and all higher cumulants. Far from the mean they matter. The leading exponent of the tail is the minimum over t of S(e^t − 1) − pt. It lies at e^t = p/S = 3, so t = 1.10 is not small, and the exponent is

−[p ln(p/S) − p + S] = −12.96,

against −20 for the truncated series. Stirling's formula for p! gives the same exponent with its prefactor:

G_0 ≈ exp(−12.958)/(ħω√(2πp)) = 1.457 × exp(−12.958) = 3.43 × 10⁻⁶ 1/eV,

which is 0.3 percent above the exact G_0. Relative to Marcus, the prefactor is smaller (1.457 against 2.481 1/eV), but the exponent is less negative by 6.38, and this outweighs it.

The same exponent has a reading as nuclear tunnelling. Drop the zero-point energy and start at the initial minimum, q = 0. Moving towards q*, the initial wavefunction decays with the rate |q|, which accumulates

A_i = q*²/2 = (p − S)²/(4S) = 10.

The final wavefunction oscillates to the right of its turning point d − √(2p) = −3.27. Its overlap with the smooth initial function suffers strong cancellation. To evaluate what survives, write the oscillation as two running waves and continue them past the turning point, choosing the branch that grows towards negative q. The product with the decaying initial function is stationary where the two rates are equal, which is at the crossing q*. The growth accumulated there is, with y = d − q,

A_f = ∫ √(y² − 2p) dy, from √(2p) to (S + p)/d.

The antiderivative is ½{y√(y² − 2p) − 2p ln[y + √(y² − 2p)]}. At the upper limit √(y² − 2p) = (p − S)/d, so

A_f = (p² − S²)/(4S) − (p/2) ln(p/S) = 3.52.

The squared overlap has exponent −2(A_i − A_f). Inserting both actions,

2(A_i − A_f) = p ln(p/S) − p + S = 12.96.

This is the Poisson exponent. The scaling estimate contains only 2A_i = 20: it is the probability of finding the nuclei at the crossing, as if they had to be there for the electron to jump. The motion on the final curve gives back 2A_f = 7.04.

**Second case: equal temperatures**

The comparison so far sets quantum nuclei at T = 0 against classical nuclei at 300 K. At a common temperature, let

n̄ = 1/[exp(ħω/k_BT) − 1].

The final Hamiltonian, apart from −E, is H_f = D H_i D†, where D = exp[√S(a† − a)] displaces the well. The spectrum of net phonon emission follows from

⟨exp(iH_i t/ħ) exp(−iH_f t/ħ)⟩ = ⟨D(t)D†(0)⟩.

The product of the two displacements is one displacement by √S(e^(iωt) − 1), times the phase exp(−iS sin ωt). In a thermal harmonic state a linear combination of a and a† has a Gaussian distribution, so a displacement by ξ averages to exp[−|ξ|²(n̄ + 1/2)]. With |ξ|² = 2S(1 − cos ωt), the result is

exp[S(n̄ + 1)(e^(−iωt) − 1) + S n̄(e^(iωt) − 1)].

This describes independent Poisson emission and absorption. Net emission of p phonons needs p + k emissions and k absorptions. Summing over k gives the series of the modified Bessel function I_p:

G(T) = e^(−S(2n̄+1)) [(n̄ + 1)/n̄]^(p/2) I_p(2S√(n̄(n̄ + 1)))/ħω.

At 300 K this is 2.37 × 10⁻⁵ 1/eV, 6.9 times G_0 and about 2400 times G_M. Comparing with T = 0 thus understates the quantum excess at room temperature.

When k_BT ≫ ħω, short times dominate. Expanding the exponent to second order in ωt leaves a Gaussian of mean L and variance S(2n̄ + 1)(ħω)² → 2Lk_BT, which is the Marcus density. At k_BT = 20ħω, with the other parameters fixed, the quantum-to-classical ratio is 0.999.

**Limits of the model**

The parameters are round illustrative values, and no identified defect is described. Real capture also involves many band states, so the rates above are not predicted capture rates of a device. The ratio is sensitive to the assumption of two equal parabolas and to the value of E. In the following variations the quantum density is at T = 0, the classical one is at 300 K, and both use the altered model:

- A final frequency 5 percent higher, at fixed displacement, reduces the ratio to 21; one 5 percent lower raises it to 1.7 × 10⁵. At fixed displacement the height of the final curve above its minimum at q = 0 changes too, to 0.55 and 0.45 eV; with the displacement adjusted to keep it at L = 0.5 eV, the ratios are 63 and about 5900.
- A Morse final well 10 eV deep, with its steep wall towards the crossing and the same displacement (so that L rises to 0.63 eV), reduces the ratio to 1.5. The quantum density itself rises to 9.9 × 10⁻³ 1/eV. With L kept at 0.5 eV the ratio is 2.4.
- A field of 5 MV/cm, which a good gate oxide such as SiO₂ can sustain but which is far above the breakdown field of silicon, shifts E by 0.15 eV when it acts over an assumed 0.3 nm. The ratio is 39 at E = 1.35 eV and about 5400 at 1.65 eV.
- Two modes of 40 and 60 meV sharing L equally give 413.

The first two entries have a common geometry. To the left of its minimum, a stiffer or steeper final curve lies higher, so it meets the initial curve nearer to q = 0 and the classical barrier falls. The classical density then gains more than the quantum one.

Temperature matters as well: with both densities taken at the same temperature, in the original model, the ratio falls from about 2400 at 300 K to 234 at 85 °C. It drops below 100 at about 115 °C. In the comparison asked for, quantum nuclei at T = 0 against classical nuclei at 300 K, the factor of 100 is exceeded for the stated parameters in the linear, equal-frequency model. It is not a safe rule for a real trap: in that same comparison, the list shows that a change in the energy release or in the shape of the final curve can each bring the ratio below 100. The outcome also depends on which temperatures are compared: with both densities at 300 K, E = 1.35 eV gives about 180 instead of 39.

Computed results

```
Huang-Rhys factor S: 10; phonon energy: 50 meV
energy release E: 1.50 eV; phonons emitted p: 30
reorganization energy L: 0.500 eV
thermal energy kT at 300 K: 25.852 meV
displacement d: 4.4721 (dimensionless)
weight of line p at T = 0: 1.7116e-07
quantum density, T = 0: 3.4231e-06 1/eV
classical barrier: 0.5000 eV
Marcus exponent: -19.3409
Marcus prefactor: 2.4812 1/eV
Marcus density, 300 K: 9.8863e-09 1/eV
RATIO quantum T=0 / Marcus 300 K: 346.3
log10 of this ratio: 2.539
Stirling exponent: -12.9584
Stirling prefactor: 1.4567 1/eV
Stirling density: 3.4327e-06 1/eV
quantum variance, T = 0: 0.02500 eV^2
Marcus variance, 300 K: 0.02585 eV^2
third central moment, T = 0: 10.0000 phonons^3
Gaussian with quantum mean and variance: 5.2006e-09 1/eV
that Gaussian / Marcus: 0.5260
quantum T=0 / that Gaussian: 658.2
crossing q*: -4.4721; final turning point: -3.2738
action on initial curve: 10.0000 hbar
action on final curve: 3.5208 hbar
twice their difference: 12.9584 hbar
smoothed lines (sd 25 meV): 3.9675e-06 1/eV
smoothed / Marcus: 401.3
assumed coupling V: 1.0 meV
rate, quantum T = 0: 3.268e+04 1/s
rate, Marcus 300 K: 9.437e+01 1/s
quantum/Marcus at kT = 20 hw: 0.99937
Neglected effects: quantum, classical (1/eV), ratio
both at 300.00 K: 2.371e-05, 9.886e-09, 2398.4
both at 358.15 K: 4.886e-05, 2.091e-07, 233.7
quantum 300 K / quantum T = 0: 6.927
final frequency x 0.95: 4.872e-08, 2.908e-13, 167536.82
final frequency x 1.05: 7.415e-05, 3.570e-06, 20.77
Morse final well, 10 eV deep: 9.862e-03, 6.794e-03, 1.45
modes 40 and 60 meV: 4.086e-06, 9.886e-09, 413.3
field 5 MV/cm over 0.3 nm shifts E by 0.150 eV
E = 1.35 eV: 8.339e-05, 2.118e-06, 39.4
E = 1.65 eV: 1.046e-07, 1.933e-11, 5410.6
```
